# Potential step of a thin InGaN back barrier

A thin InGaN layer behind a Ga-polar GaN channel raises the conduction band of the GaN buffer relative to the channel, although InGaN has the smaller gap. For a carrier-free layer of thickness $t$ in front of a field-free buffer the step is

$$\Phi=\frac{q\,\sigma_{\rm In}\,t}{\varepsilon}.$$

Here $q>0$ is the elementary charge, $\sigma_{\rm In}$ is the polarisation difference between the InGaN layer and GaN, and $\varepsilon$ is the permittivity of the layer along the polar axis. The derivation fixes the sign and shows why the gap drops out.

## Geometry and premises

The $z$ axis points along the $+c$ direction of the polar axis, which in a Ga-polar structure is the direction from the buffer to the surface. From bottom to top the stack is:

| Region | Position |
|---|---|
| GaN buffer | $z<0$ |
| InGaN layer | $0<z<t$ |
| GaN channel | $t<z<t+L$ |
| AlN barrier | above $z=t+L$ |

All quantities depend on $z$ alone. The premises are:

1. The buffer is field-free: $E=0$ for $z<0$, where $E$ is the $z$ component of the electric field.
2. The InGaN layer and its two interfaces hold no free carriers, ionised impurities or charged traps.
3. The layer is coherent with the GaN, so it has the in-plane lattice constant of GaN. The GaN itself is unstrained, and the stress normal to the layers is zero.
4. Each layer is a linear dielectric and piezoelectric continuum.
5. The conduction-band offset between InGaN and GaN has the same size at both interfaces.

The symbol $t$ is the actual thickness of the strained layer. The channel edge that serves as the reference for $\Phi$ is the conduction-band edge at the back face of the channel, $z=t^+$. The superscripts $+$ and $-$ denote positions just above and just below an interface.

## Step 1: Polarisation and permittivity of the strained layer

Let $S_1$ be the in-plane strain of the InGaN, equal in both in-plane directions, and let $S_3$ be its normal strain. Both refer to the relaxed alloy. The normal stress and the electric displacement are

$$T_3=2C_{13}S_1+C_{33}S_3-e_{33}E,$$

$$D=P_{\rm sp}+2e_{31}S_1+e_{33}S_3+\varepsilon^{S}E.$$

The $C_{ij}$ are elastic constants, the $e_{ij}$ piezoelectric constants, and $\varepsilon^S$ is the permittivity at fixed strain. The spontaneous polarisation $P_{\rm sp}$ is counted along $+z$ from a nonpolar layered hexagonal reference, the same for both materials. The constant $e_{31}$ is the derivative of the polarisation per actual area with respect to one in-plane strain.

Premise 3 sets $T_3=0$, so the layer adjusts its normal strain to

$$S_3=\frac{e_{33}E-2C_{13}S_1}{C_{33}}.$$

Insertion into $D$ gives

$$D=\varepsilon E+P,$$

with

$$P=P_{\rm sp}+2\left(e_{31}-e_{33}\frac{C_{13}}{C_{33}}\right)S_1,\qquad
\varepsilon=\varepsilon^S+\frac{e_{33}^2}{C_{33}}.$$

Thus $P$ is the polarisation at zero field, and the response to the field is contained in $\varepsilon$. This separation prevents the dielectric response from being counted twice.

The same form holds in GaN, with permittivity $\varepsilon_{\rm G}$ and zero-field polarisation $P_{\rm G}$. Because the GaN is unstrained in the plane, $P_{\rm G}$ is its spontaneous polarisation. Define

$$\sigma_{\rm In}=P_{\rm In}-P_{\rm G}.$$

Take a layer whose relaxed lattice constant exceeds that of GaN. It is compressed in the plane, so $S_1=-s$ with $s>0$. With $e_{31}<0$ and positive $e_{33}$, $C_{13}$ and $C_{33}$,

$$\sigma_{\rm In}=P_{\rm sp,In}-P_{\rm sp,G}
+2s\left(|e_{31}|+e_{33}\frac{C_{13}}{C_{33}}\right).$$

The strain term is positive. Hence $\sigma_{\rm In}>0$ whenever this term exceeds any reduction in spontaneous polarisation from GaN to InGaN. The back barrier considered here has $\sigma_{\rm In}>0$.

## Step 2: Charges at the two interfaces

A change in zero-field polarisation leaves a sheet charge equal to the polarisation below the interface minus the polarisation above it. Therefore:

- At the upper interface, $z=t$, the charge is $P_{\rm In}-P_{\rm G}=+\sigma_{\rm In}$.
- At the lower interface, $z=0$, the charge is $P_{\rm G}-P_{\rm In}=-\sigma_{\rm In}$.

The positive sheet faces the channel and the negative sheet faces the buffer. The two sheets have zero total charge.

## Step 3: Field in the layer

Gauss's law for the free and fixed charge density $\rho$, which excludes polarisation charge, is

$$\frac{dD}{dz}=\rho.$$

In the buffer $E=0$, so $D=P_{\rm G}$. By premise 2, $D$ keeps this value through the lower interface, the InGaN and the upper interface. Inside the layer this means

$$\varepsilon E_{\rm In}+P_{\rm In}=P_{\rm G},$$

and therefore

$$E_{\rm In}=-\frac{\sigma_{\rm In}}{\varepsilon}.$$

The minus sign says that the field points from the channel towards the buffer, from the positive to the negative sheet.

At the back face of the channel, the same displacement gives

$$\varepsilon_{\rm G}E(t^+)+P_{\rm G}=P_{\rm G}.$$

Hence $E(t^+)=0$. The layer leaves no field in the GaN on either side, but it does leave a potential difference.

## Step 4: From field to conduction-band step

The electrostatic potential $\phi$ obeys $E=-d\phi/dz$. Integration through the layer gives

$$\phi(t)-\phi(0)=-\int_0^t E_{\rm In}\,dz
=\frac{\sigma_{\rm In}t}{\varepsilon}.$$

The channel side has the higher electrostatic potential. An electron has charge $-q$, so its potential energy is lower there and higher in the buffer.

Write the conduction-band edge as

$$E_{\rm c}(z)=-q\phi(z)-\chi(z),$$

where $\chi$ is a material term that includes the effect of strain on the band edge. A larger $\chi$ means a lower conduction-band edge at equal electrostatic potential. The buffer and the channel are both unstrained GaN and have the same $\chi_{\rm G}$. Their difference is therefore

$$\Phi=E_{\rm c}(0^-)-E_{\rm c}(t^+)
=q[\phi(t)-\phi(0)]
=\frac{q\sigma_{\rm In}t}{\varepsilon}.$$

Since the buffer is field-free, its conduction-band edge is flat, and the step applies throughout the buffer.

## Why the smaller gap does not cancel the step

Let $\Delta E_{\rm c}=\chi_{\rm In}-\chi_{\rm G}>0$ be the conduction-band offset. Going down from the channel, an electron meets three changes of the band edge:

1. At the upper interface the edge falls by $\Delta E_{\rm c}$.
2. Through the InGaN it rises by $q\sigma_{\rm In}t/\varepsilon$.
3. At the lower interface it rises by $\Delta E_{\rm c}$.

Their sum is

$$-\Delta E_{\rm c}+\frac{q\sigma_{\rm In}t}{\varepsilon}
+\Delta E_{\rm c}=\Phi.$$

The smaller gap creates a notch inside the layer. It does not change the relative height of the two GaN regions. Inside the notch,

$$E_{\rm c}(z)-E_{\rm c}(t^+)
=-\Delta E_{\rm c}+\frac{q\sigma_{\rm In}}{\varepsilon}(t-z).$$

If $\Phi<\Delta E_{\rm c}$, the conduction-band edge throughout the InGaN lies below the channel reference, while that of the buffer lies above it. The barrier is then the raised buffer, and the InGaN is the dipole layer that raises it.

The valence-band edge follows the same rule. Its two interface offsets cancel, and the buffer valence band also rises by $\Phi$.

## Check by adding two charged sheets

The result can be checked without the displacement. Let the permittivity be $\varepsilon$ everywhere. A sheet of charge density $\sigma$ at $z_0$ has the potential $-\sigma|z-z_0|/(2\varepsilon)$, up to a constant. The two interface charges together give

$$\phi(z)=\frac{\sigma_{\rm In}}{2\varepsilon}
\left(|z|-|z-t|\right).$$

For $z>t$ the bracket equals $t$, and for $z<0$ it equals $-t$. The potential is constant on each side, and the difference is $\sigma_{\rm In}t/\varepsilon$. Multiplication by $q$ reproduces $\Phi$.

## How the channel electrons enter

The reference at $z=t^+$ separates the step of the InGaN from the band bending caused by the channel electrons. Let $n(z)$ be their volume density, with no other charge in the channel. Gauss's law above the back face gives

$$\varepsilon_{\rm G}E(z)=-q\int_t^z n(z')\,dz'.$$

The slope of the conduction-band edge in the channel is $dE_{\rm c}/dz=qE$. The edge therefore falls towards the AlN. Integrating the slope and exchanging the order of integration gives

$$E_{\rm c}(t^+)-E_{\rm c}((t+L)^-)
=\frac{q^2}{\varepsilon_{\rm G}}
\int_t^{t+L}(t+L-z)n(z)\,dz.$$

With the sheet density $n_s=\int n\,dz$ and the mean distance $\bar d$ of the electrons from the AlN interface, the right side is $q^2n_s\bar d/\varepsilon_{\rm G}$. The buffer edge thus lies above the GaN edge at the AlN interface by

$$\frac{q^2n_s\bar d}{\varepsilon_{\rm G}}+\Phi.$$

The first term is the band bending of the channel charge. The second is the step of the InGaN.

The AlN barrier does not appear in $\Phi$. At the top of the channel $D=P_{\rm G}-qn_s$. If the AlN interface holds no further free or trapped charge, the field just inside the AlN follows from

$$\varepsilon_{\rm A}E_{\rm A}=P_{\rm G}-P_{\rm A}-qn_s,$$

where the index A denotes AlN. At a given $n_s$, the InGaN adds no term to this field.

## What changes when a premise changes

**A field in the buffer.** Let the field at $z=0^-$ be $E_{\rm b}$. Then $D=P_{\rm G}+\varepsilon_{\rm G}E_{\rm b}$ in the layer, and the difference between the GaN edges at its two faces becomes

$$\Phi_{\rm b}=\frac{q(\sigma_{\rm In}-\varepsilon_{\rm G}E_{\rm b})t}{\varepsilon}.$$

A buffer field pointing away from the channel has $E_{\rm b}<0$ and increases this step.

**Electrons in the layer.** Keep the buffer field-free, but let the InGaN hold an electron density $n(z)$. The field becomes

$$E(z)=-\frac{1}{\varepsilon}
\left[\sigma_{\rm In}+q\int_0^z n(z')\,dz'\right].$$

Integration gives

$$\Phi_n=\frac{q\sigma_{\rm In}t}{\varepsilon}
+\frac{q^2}{\varepsilon}\int_0^t(t-z)n(z)\,dz.$$

The added term is not negative. Under the fixed condition of a field-free buffer, electrons in the layer do not lower the step.

**Graded interfaces.** Let the indium profile vary with $z$, and let $\Delta P(z)$ be the local zero-field polarisation minus that of GaN. With no free or fixed charge in the profile, $D=P_{\rm G}$ still holds. For a common permittivity $\varepsilon$,

$$\Phi=\frac{q}{\varepsilon}\int\Delta P(z)\,dz.$$

The material term $\chi$ returns to $\chi_{\rm G}$ on both sides, so it again cancels. If $\Delta P$ is proportional to the local indium fraction, the step depends on the indium fraction integrated over depth. Spreading a fixed integrated fraction over a thicker region then leaves $\Phi$ unchanged.

**Opposite polarity.** If the direction from buffer to surface is $-c$, the polarisation difference along that direction changes sign. With the same order of layers, the step becomes $-q\sigma_{\rm In}t/\varepsilon$, and the buffer band is lowered.

## Numerical illustration

Consider a model In$_x$Ga$_{1-x}$N layer with $x$ = 0.2 and $t$ = 0.5 nm behind a GaN channel with an AlN barrier. The following parameters are assumed:

- polarisation difference $\sigma_{\rm In}/q$ = 2 × 10¹³ cm$^{-2}$
- relative permittivity $\varepsilon/\varepsilon_0$ = 10, used for both InGaN and GaN
- conduction-band offset $\Delta E_{\rm c}$ = 0.4 eV

The polarisation difference corresponds to

$\sigma_{\rm In}$ = 0.0320 C/m$^2$.

The magnitude of the field in the layer is

$|E_{\rm In}|=\sigma_{\rm In}/\varepsilon$ = 3.62 MV/cm.

Multiplication by $qt$ gives the step

$\Phi$ = 0.181 eV.

The conduction-band edges, measured from the back face of the channel, are:

| Position | Expression | Energy (eV) |
|---|---|---:|
| GaN channel, $z=t^+$ | $0$ | 0 |
| InGaN, upper face | $-\Delta E_{\rm c}$ | −0.400 |
| InGaN, lower face | $-\Delta E_{\rm c}+\Phi$ | −0.219 |
| GaN buffer, $z=0^-$ | $\Phi$ | 0.181 |

In this model $\Phi<\Delta E_{\rm c}$. The entire InGaN conduction-band edge therefore lies below the channel reference, yet the buffer edge lies above it.

The effect of the field-free premise can be evaluated in the same model. An assumed buffer field of 10⁵ V/cm, pointing away from the channel, raises the step by 5 meV to 0.186 eV. With the buffer field-free, the model back barrier is 181 meV high.